\section{The claim}

Q: I have a uniform electron gas with $0.05$ electrons per cubic angstrom, treated in Hartree-Fock. I computed the eigenvalue of every occupied plane wave and took the average: $-4.867$ eV. Each electron has its energy, and the total is the sum of the parts, so the Hartree-Fock energy is $-4.867$ eV per electron.

A: Let us fix what the eigenvalue contains before adding anything. I use atomic units in the algebra, so $\hbar$, the electron mass and $e^2/(4\pi\varepsilon_0)$ are all 1. The gas is three-dimensional, with equal numbers of both spins and a rigid, uniform positive background that makes it neutral. The state is one determinant of plane waves $e^{i\mathbf k\cdot\mathbf r}/\sqrt V$, filled for $k<k_F$. How is your eigenvalue built?

Q: Kinetic energy, plus the interaction with the background, plus the interaction with all the other electrons: a direct term $J_{ij}$ for each of them, minus an exchange term $K_{ij}$ for those of the same spin.

A: Good. The electron density is uniform and the background cancels it, so the direct terms and the background drop out of the eigenvalue. Let $J$ be the Coulomb energy of two unit charges, each spread over the volume; it scales as $V^{-1/3}$. With $N$ electrons the eigenvalue keeps $(N-1)J-NJ=-J$, which vanishes as $V$ grows. In the total energy the electron pairs, the electron-background attraction and the background's own energy give $\left[\tfrac12N(N-1)-N^2+\tfrac12N^2\right]J=-\tfrac12NJ$, so the electrostatic energy per electron vanishes likewise, and I drop it. That leaves
\begin{equation}
\varepsilon_i=t_i-\sum_{j\neq i}K_{ij},\qquad t_i=\tfrac12k_i^2 ,
\label{eq:eig}
\end{equation}
where $j$ runs over occupied states of the same spin as $i$. For two plane waves,
\begin{equation}
K_{ij}=\frac1{V^2}\iint\frac{e^{-i(\mathbf k_i-\mathbf k_j)\cdot(\mathbf r-\mathbf r')}}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'
=\frac1V\,\frac{4\pi}{|\mathbf k_i-\mathbf k_j|^2},
\label{eq:K}
\end{equation}
since $4\pi/G^2$ is the Fourier transform of $1/r$ and the remaining integral gives one factor $V$. The exchange operator depends on $\mathbf r-\mathbf r'$ alone, so plane waves are its eigenfunctions and the determinant is self-consistent. I do not claim that it is the lowest Hartree-Fock state, and correlation is left out throughout.

\section{Counting pairs}

Q: Then I add the $\varepsilon_i$. Where is the harm?

A: Take electrons 1 and 2 with the same spin. In which eigenvalues does $K_{12}$ appear?

Q: In $\varepsilon_1$, because 1 feels 2. And in $\varepsilon_2$, because 2 feels 1.

A: But it is one interaction of one pair. The energy of the determinant contains it once:
\begin{equation}
E=\sum_i t_i+E_x,\qquad E_x=-\tfrac12\sum_i\sum_{j\neq i}K_{ij}.
\label{eq:E}
\end{equation}
The factor $\tfrac12$ is there because the double sum meets every pair twice. Summing (\ref{eq:eig}) gives instead
\begin{equation}
\sum_i\varepsilon_i=\sum_i t_i+2E_x,
\quad\text{so}\quad
E=\sum_i\varepsilon_i-E_x=\tfrac12\sum_i(t_i+\varepsilon_i).
\label{eq:sum}
\end{equation}
Your rule is right for independent particles in a given external potential. There, no part of one particle's energy belongs to another particle as well.

Q: I would like to see it in a case I can count on my fingers.

A: Put 14 electrons in a periodic cube of side $L$. The allowed wavevectors are $(2\pi/L)\mathbf m$ with integer components. Fill $\mathbf m=0$ and its six nearest neighbours with both spins. Let the Coulomb interaction have zero mean over the box; then uniform densities have no direct energy. If $d$ is the distance between two points $\mathbf m$, (\ref{eq:K}) gives
\begin{equation}
K=\frac{4\pi}{L^3(2\pi/L)^2d^2}=\frac{v_1}{d^2},\qquad v_1=\frac1{\pi L}.
\end{equation}

Q: For one spin, the centre forms 6 pairs with $d^2=1$. The outer six form 15 pairs: 3 opposite ones with $d^2=4$ and 12 at right angles with $d^2=2$. That makes $6+\tfrac{12}2+\tfrac34=12.75$, and two spins give $E_x=-25.5\,v_1$.

A: Now the eigenvalues. The central state has exchange part $-6v_1$. An outer state sees the centre, four neighbours at right angles and one opposite, which gives $-(1+\tfrac42+\tfrac14)v_1=-3.25\,v_1$.

Q: The sum is $-2(6+6\times3.25)v_1=-51\,v_1$. Twice as much.

A: At your density $L=6.542$ \AA\ and $v_1=0.7006$ eV. The kinetic energy is $42.17$ eV and $E_x=-17.87$ eV, so the total energy is $24.31$ eV. The eigenvalues add to only $6.44$ eV. The box shows the counting; it is too small to stand for the infinite gas.

\section{The self-energy in the infinite gas}

Q: In the infinite gas $K_{ij}$ diverges when the two wavevectors approach each other. Does the counting survive that?

A: Let us compute it. The exchange part of the eigenvalue is the exchange self-energy $\Sigma(k)$. The sum over states of one spin becomes $V\int d^3q/(2\pi)^3$, so
\begin{equation}
\Sigma(k)=-\int_{q<k_F}\frac{d^3q}{(2\pi)^3}\,\frac{4\pi}{|\mathbf k-\mathbf q|^2}.
\end{equation}
Measure $\mathbf q$ from $\mathbf k$: set $\mathbf p=\mathbf q-\mathbf k$, with $d^3p=p^2\,dp\,d\Omega$. The $p^2$ cancels the divergence. In each direction the radial integral is then simply the distance $\ell$ from $\mathbf k$ to the Fermi surface:
\begin{equation}
\Sigma(k)=-\frac{1}{2\pi^2}\int\ell\,d\Omega=-\frac2\pi\,\langle\ell\rangle ,
\label{eq:ell}
\end{equation}
where $\langle\ell\rangle$ is the average over directions, $\int\ell\,d\Omega=4\pi\langle\ell\rangle$.

Q: So at the centre $\ell=k_F$ in every direction, and $\Sigma(0)=-2k_F/\pi$. At the surface half of the directions lead straight out and give zero.

A: And an inward direction at angle $\theta$ to the inward normal gives $\ell=2k_F\cos\theta$. The average is $\tfrac12\int_0^1 2k_Fc\,dc=k_F/2$, so $\Sigma(k_F)=-k_F/\pi$. In between, let $c$ be the cosine of the angle between $\mathbf p$ and $\mathbf k$. The condition $|\mathbf k+\mathbf p|=k_F$ gives $\ell=-kc+\sqrt{a^2+k^2c^2}$ with $a^2=k_F^2-k^2$. The first term is odd in $c$ and averages to zero, so
\begin{align}
\langle\ell\rangle&=\int_0^1\sqrt{a^2+k^2c^2}\,dc
=\frac12\left[c\sqrt{a^2+k^2c^2}+\frac{a^2}{k}\ln\!\left(kc+\sqrt{a^2+k^2c^2}\right)\right]_0^1\nonumber\\
&=\frac{k_F}2+\frac{a^2}{2k}\ln\frac{k_F+k}{a}
=\frac{k_F}2+\frac{k_F^2-k^2}{4k}\ln\frac{k_F+k}{k_F-k}.
\end{align}
The last step uses $a=\sqrt{(k_F-k)(k_F+k)}$. With $x=k/k_F$, (\ref{eq:ell}) becomes
\begin{equation}
\Sigma(k)=-\frac{k_F}\pi\left[1+\frac{1-x^2}{2x}\ln\frac{1+x}{1-x}\right].
\label{eq:sigma}
\end{equation}

Q: For my gas $k_F=(3\pi^2n)^{1/3}=1.1397$ \AA$^{-1}$, which is $0.6031$ in atomic units, and $k_F/\pi$ is $5.224$ eV. So the self-energy is $-10.448$ eV at the centre, $-5.224$ eV at the surface, and halfway $-5.224\,(1+0.75\ln3)=-9.528$ eV. What is the average over all occupied states? Integrating that logarithm looks unpleasant.

A: It can be avoided. The occupied states fill the sphere evenly, so we need the mean of $\ell$ over all points and all directions. By symmetry every direction gives the same mean over points, so fix one direction and cut the sphere into parallel chords. A chord at distance $b$ from the centre has length $s_b=2\sqrt{k_F^2-b^2}$. Along it the distance to the exit runs from 0 to $s_b$, which contributes $\int_0^{s_b}s\,ds=s_b^2/2=2(k_F^2-b^2)$. Adding the chords and dividing by the volume,
\begin{equation}
\overline{\ell}=\frac{\int_0^{k_F}2\pi b\;2(k_F^2-b^2)\,db}{\tfrac43\pi k_F^3}
=\frac{4\pi\left(\tfrac12-\tfrac14\right)k_F^4}{\tfrac43\pi k_F^3}=\frac34k_F .
\end{equation}
Therefore
\begin{equation}
\overline{\Sigma}=-\frac2\pi\cdot\frac34k_F=-\frac{3k_F}{2\pi}.
\label{eq:avg}
\end{equation}

\section{The exchange energy by another road}

Q: And now you will halve it and call the half the exchange energy. That assumes the point in dispute.

A: Then let us find the exchange energy in real space, without $\Sigma$. Define the one-particle density matrix, both spins together, for two points a distance $r$ apart. The angular integral of $e^{i\mathbf k\cdot\mathbf r}$ is $4\pi\sin(kr)/(kr)$, so
\begin{equation}
\rho(r)=2\int_{k<k_F}\frac{d^3k}{(2\pi)^3}e^{i\mathbf k\cdot\mathbf r}
=\frac1{\pi^2r}\int_0^{k_F}k\sin(kr)\,dk
=3n\,\frac{j_1(z)}{z},
\end{equation}
with $z=k_Fr$, $j_1(z)=(\sin z-z\cos z)/z^2$ and $n=k_F^3/(3\pi^2)$. Each spin contributes $\rho/2$ and an exchange energy $-\tfrac12\iint(\rho/2)^2/|\mathbf r-\mathbf r'|$. The two spins together give $-\tfrac14\iint\rho^2/|\mathbf r-\mathbf r'|$. Dividing by $N=nV$,
\begin{equation}
e_x=-\frac1{4n}\int\frac{\rho(r)^2}{r}\,d^3r
=-\frac{\pi}{n}\int_0^\infty r\rho^2\,dr
=-\frac{9\pi n}{k_F^2}\int_0^\infty\frac{j_1^2}{z}\,dz .
\end{equation}

Q: The $\tfrac12$ is still there.

A: It is the $\tfrac12$ of any pair energy: the double integral visits each pair of points twice. What is new is that the value no longer comes from the self-energy. With $j_0=\sin z/z$, differentiation gives $j_0'=-j_1$ and $j_1'=j_0-2j_1/z$. Hence
\begin{equation}
\frac{d}{dz}\left(j_0^2+j_1^2\right)=-2j_0j_1+2j_1j_0-\frac{4j_1^2}{z}=-\frac{4j_1^2}{z}.
\end{equation}
Since $j_0^2+j_1^2$ falls from 1 at $z=0$ to 0 at infinity, the integral of $j_1^2/z$ is $\tfrac14$, and
\begin{equation}
e_x=-\frac{9\pi}{4k_F^2}\cdot\frac{k_F^3}{3\pi^2}=-\frac{3k_F}{4\pi}.
\label{eq:ex}
\end{equation}
This is half of (\ref{eq:avg}), as the pair counting requires.

Q: Then my gas has what energy?

A: The mean kinetic energy is $(3/k_F^3)\int_0^{k_F}k^2\,(k^2/2)\,dk=3k_F^2/10$, which is $2.969$ eV. So
\begin{align}
\overline\varepsilon&=\frac{3k_F^2}{10}-\frac{3k_F}{2\pi}=2.969-7.836=-4.867\ \text{eV},\\
e&=\frac{3k_F^2}{10}-\frac{3k_F}{4\pi}=2.969-3.918=-0.949\ \text{eV}.
\label{eq:e}
\end{align}
In atomic units these are $-0.1788$ and $-0.0349$ hartree. Your average was computed correctly, but it is not the energy per electron. A numerical check confirms both exchange results by direct quadrature.

\section{What an eigenvalue does tell}

Q: If the eigenvalues are not shares of the total energy, what are they?

A: Remove electron $i$ and leave the other orbitals as they are. Equation (\ref{eq:E}) loses $t_i$ and every pair that contains $i$, each pair once. The energy with the electron minus the energy without it is $t_i-\sum_{j\ne i}K_{ij}=\varepsilon_i$; where $\varepsilon_i$ is negative, the removal raises the energy. An eigenvalue is therefore the energy difference for one electron, with all the others present.

Q: Can I see that in the gas?

A: Add electrons at the Fermi surface, with background to match. The energy per volume is $ne$, and $k_F\propto n^{1/3}$ gives $n\,dk_F/dn=k_F/3$. Then
\begin{align}
\frac{d(ne)}{dn}&=e+\frac{k_F}3\frac{de}{dk_F}
=\frac{3k_F^2}{10}-\frac{3k_F}{4\pi}+\frac{k_F}{3}\left(\frac{3k_F}{5}-\frac{3}{4\pi}\right)\nonumber\\
&=\frac{k_F^2}2-\frac{k_F}\pi=\varepsilon(k_F),
\end{align}
which is $-0.275$ eV here. With $\overline\varepsilon$ in place of $e$, the exchange terms double and the slope becomes $k_F^2/2-2k_F/\pi=-5.499$ eV. That disagrees with the eigenvalue at the Fermi surface, so your rule contradicts the very eigenvalues it is built from.

Q: But then I can take the electrons out one at a time. Each removal changes the energy by an eigenvalue, and at the end nothing is left. The eigenvalues must add up to the total after all!

A: They do, if you use the right ones. After the first removal, the remaining electrons of the same spin have lost an exchange partner and their eigenvalues have risen. Your sum uses the values of the full gas for electrons that leave a half-empty one. Empty the gas from the top instead. When the Fermi wavevector has come down to $p$, the next electron has eigenvalue $p^2/2-p/\pi$, and a fraction $3p^2dp/k_F^3$ of the original electrons leaves between $p$ and $p-dp$:
\begin{equation}
\frac3{k_F^3}\int_0^{k_F}p^2\left(\frac{p^2}2-\frac p\pi\right)dp
=\frac{3k_F^2}{10}-\frac{3k_F}{4\pi}=e .
\end{equation}
In the box of 14 electrons, the eigenvalues updated after each removal add to $24.31$ eV, the total energy. The frozen ones gave $6.44$ eV.

\section{Does it matter?}

Q: Suppose I keep my average as a kind of energy with a shifted zero. Would I go wrong?

A: The shift $\overline\varepsilon-e=-3k_F/(4\pi)$ depends on the density, so it cannot be absorbed in a choice of zero. Ask at which density the gas is most stable. Write the energy as $\alpha k_F^2-\beta k_F$ with $\alpha=\tfrac3{10}$. Its derivative vanishes at $k_F=\beta/(2\alpha)$, where its value is $-\beta^2/(4\alpha)$. The true energy has $\beta=3/(4\pi)$, so
\begin{equation}
k_F=\frac5{4\pi},\qquad e_{\min}=-\frac{15}{32\pi^2}.
\end{equation}

Q: And mine has twice the $\beta$: twice the wavevector and four times the depth.

A: The radius of the sphere that holds one electron is $r_s=(9\pi/4)^{1/3}/k_F$, from $\tfrac43\pi r_s^3n=1$. Within this model, the energy is lowest at $r_s=2.552$ \AA, with $-1.292$ eV per electron. The average eigenvalue is lowest at $r_s=1.276$ \AA, with $-5.170$ eV. You would predict a gas eight times too dense.

Q: So I may keep my list of eigenvalues, but I add $\tfrac12(t_i+\varepsilon_i)$.

A: Yes, for this gas. The kinetic energy belongs to one electron and counts in full; the exchange belongs to a pair and counts half for each partner. In an atom or a molecule the direct terms do not cancel, and they too must be counted once per pair. The attraction to the nuclei then joins $t_i$ as a one-electron term, and the repulsion between the nuclei is added separately.

\section*{Output of the numerical check}
The listing of the program is left out; the values it computed are these.
\begin{verbatim}
Hartree energy: 27.21139 eV
Bohr radius: 0.529177 angstrom
density n: 0.050 angstrom^-3
Fermi wavevector kF: 1.1397 angstrom^-1
kF in atomic units: 0.6031 bohr^-1
electron-sphere radius: 1.6839 angstrom
self-energy at k/kF=0.0: -10.448 eV
eigenvalue at k/kF=0.0: -10.448 eV
self-energy at k/kF=0.5: -9.528 eV
eigenvalue at k/kF=0.5: -8.291 eV
self-energy at k/kF=1.0: -5.224 eV
eigenvalue at k/kF=1.0: -0.275 eV
mean distance to surface / kF: 0.7500
kinetic energy per electron: 2.969 eV
average self-energy: -7.836 eV
exchange energy per electron: -3.918 eV
ratio of the last two: 2.0000
average eigenvalue: -4.867 eV
total energy per electron: -0.949 eV
average eigenvalue (a.u.): -0.17884 hartree
total energy per electron (a.u.): -0.03486 hartree
slope d(n e)/dn: -0.275 eV
slope with average eigenvalue: -5.499 eV
gas emptied, updated eigenvalues, per electron: -0.949 eV
minimum of e: radius: 2.552 angstrom
minimum of e: energy: -1.292 eV
minimum of average eigenvalue: radius: 1.276 angstrom
minimum of average eigenvalue: energy: -5.170 eV
box side L (14 electrons): 6.542 angstrom
box pair strength v1: 0.7006 eV
box exchange energy / v1: -25.50
box sum of self-energies / v1: -51.00
box kinetic energy: 42.172 eV
box exchange energy: -17.866 eV
box total energy: 24.306 eV
box sum of eigenvalues: 6.440 eV
box sum of updated eigenvalues: 24.306 eV
verified
\end{verbatim}
